**Mode counting for Pca2_1 HfO2, by characters and by diagonalization**

The program reduces the 36 zone-centre modes of a 12-atom Pca2_1 cell and finds 9A1 + 9A2 + 9B1 + 9B2, where A1, B1 and B2 transform as z, x and y, and A2 as xy. It builds the symmetry matrices from the atomic positions and obtains one count from their characters. A second count comes from the eigenvectors of a spring model, with mode dipoles from rigid ionic charges and Raman tensors from finite differences of a bond-polarizability model. The program asserts that the two counts agree for the optical modes, and that the non-zero dipole and tensor components follow the selection rules. The output shows 8A1 + 9A2 + 8B1 + 8B2 from both counts, and 33 Raman-active modes and 24 infrared-active modes, with 24 active in both and 9 in Raman only. A centrosymmetric P2_1/c model cell gives 18 Raman-active and 15 infrared-active modes, with none in common. The coordinates and interactions are model choices, so the sizes of the dipoles and tensors are not predictions for HfO2.

## Numerical check

```python
"""Zone-centre modes of Pca2_1 HfO2 (12 atoms, point group C2v).
Result under test: 36 modes = 9A1+9A2+9B1+9B2; of the 33 optical modes
all are Raman active and 24 (A1, B1, B2) are infrared active.
Characters give one count. The other comes from diagonalizing a spring
model and computing the dipole and polarizability change of every mode.
An operation is (signs, shift): fractional r -> signs*r + shift.
B1 transforms as x, B2 as y, A1 as z. Lengths in angstrom, masses in u,
charges in e. The spring strength has an arbitrary common scale.
"""
import itertools
import numpy as np

CELL = np.array([5.2, 5.0, 5.1])
MASS = np.repeat([178.5, 16.0, 16.0], 4)
CHARGE = np.repeat([4.0, -2.0, -2.0], 4)
SPRING_CUTOFF, BOND_CUTOFF = 4.5, 3.0
ZERO, NONZERO = 1e-8, 1e-5

POLAR_OPS = [(np.array(s), np.array(t)) for s, t in [
    ((1, 1, 1), (0, 0, 0)), ((-1, -1, 1), (0, 0, .5)),
    ((1, -1, 1), (.5, 0, 0)), ((-1, 1, 1), (.5, 0, .5))]]
OP_NAMES = ["E", "C2 screw", "a glide (xz)", "c glide (yz)"]
POLAR_SEEDS = np.array([[.03, .27, .25], [.36, .07, .11], [.23, .48, .00]])

CENTRO_OPS = [(np.array(s), np.array(t)) for s, t in [
    ((1, 1, 1), (0, 0, 0)), ((-1, 1, -1), (0, .5, .5)),
    ((-1, -1, -1), (0, 0, 0)), ((1, -1, 1), (0, .5, .5))]]
CENTRO_SEEDS = np.array([[.28, .04, .21], [.07, .33, .34], [.45, .76, .48]])


def build_crystal(ops, seeds):
    return np.array([(s * r + t) % 1.0 for r in seeds for s, t in ops])


def representation(ops, frac):
    """Permutation and full displacement matrices of every operation."""
    perms, mats = [], []
    for signs, shift in ops:
        perm = np.zeros((len(frac), len(frac)))
        for i, r in enumerate(frac):
            d = frac - (signs * r + shift)
            d -= np.round(d)
            dist = np.linalg.norm(d, axis=1)
            j = int(np.argmin(dist))
            assert dist[j] < 1e-9
            perm[j, i] = 1.0
        perms.append(perm)
        mats.append(np.kron(perm, np.diag(signs)))
    return perms, mats


def neighbour_pairs(frac):
    """Ordered pairs of different atoms, with separation vectors."""
    pairs = []
    for lattice in itertools.product(range(-2, 3), repeat=3):
        for i in range(len(frac)):
            for j in range(len(frac)):
                if i != j:
                    v = (frac[j] + lattice - frac[i]) * CELL
                    if np.linalg.norm(v) < SPRING_CUTOFF:
                        pairs.append((i, j, v))
    return pairs


def solve_modes(frac):
    """Squared frequencies, eigenvectors, mode dipoles, Raman tensors."""
    n = len(frac)
    pairs = neighbour_pairs(frac)
    hessian = np.zeros((3 * n, 3 * n))
    for i, j, v in pairs:
        r = np.linalg.norm(v)
        block = np.exp(-r) * np.outer(v, v) / r**2
        hessian[3*i:3*i+3, 3*i:3*i+3] += block
        hessian[3*i:3*i+3, 3*j:3*j+3] -= block
    root_mass = np.sqrt(np.repeat(MASS, 3))
    dynamical = hessian / np.outer(root_mass, root_mass)
    omega2, vectors = np.linalg.eigh(dynamical)
    # Hf atoms come first: indices 0..3; each Hf-O bond is listed once
    bonds = [(i, j, v) for i, j, v in pairs
             if i < 4 <= j and np.linalg.norm(v) < BOND_CUTOFF]
    hf = np.array([b[0] for b in bonds])
    ox = np.array([b[1] for b in bonds])
    vec = np.array([b[2] for b in bonds])

    def polarizability(u):
        w = vec + u[ox] - u[hf]
        r = np.linalg.norm(w, axis=1)
        return (0.05 * np.sum(r**3) * np.eye(3)
                + 0.10 * np.einsum("b,bi,bj->ij", r, w, w))

    dipoles, tensors, step = [], [], 1e-3
    for k in range(3 * n):
        u = (vectors[:, k] / root_mass).reshape(n, 3)
        dipoles.append(CHARGE @ u)
        tensors.append((polarizability(step * u)
                        - polarizability(-step * u)) / (2 * step))
    lengths = np.linalg.norm(vec, axis=1)
    return (omega2, vectors, np.array(dipoles), np.array(tensors),
            dynamical, lengths, np.bincount(ox, minlength=n))


def is_active(values):
    """True where nonzero; a clear gap must separate zero from nonzero."""
    size = np.array([np.max(np.abs(v)) for v in values])
    assert np.all((size < ZERO) | (size > NONZERO))
    return size > NONZERO


# Irreducible characters, read off from the functions z, xy, x, y
IRREPS = {
    "A1": np.array([s[2] for s, _ in POLAR_OPS]),
    "A2": np.array([s[0] * s[1] for s, _ in POLAR_OPS]),
    "B1": np.array([s[0] for s, _ in POLAR_OPS]),
    "B2": np.array([s[1] for s, _ in POLAR_OPS])}
table = np.array(list(IRREPS.values()))
assert np.array_equal(table @ table.T, 4 * np.eye(4))


def reduce_characters(chi):
    result = {}
    for name, row in IRREPS.items():
        value = float(row @ chi) / 4
        assert abs(value - round(value)) < 1e-12
        result[name] = int(round(value))
    return result


def show(counts):
    return " + ".join(f"{n}{name}" for name, n in counts.items() if n)


# No operation except E, with any lattice vector added, has a fixed point
for signs, shift in POLAR_OPS[1:]:
    for lattice in itertools.product(range(-2, 3), repeat=3):
        total = shift + np.array(lattice)
        square_shift = signs * total + total
        assert np.max(np.abs(square_shift)) > 0.5

frac = build_crystal(POLAR_OPS, POLAR_SEEDS)
perms, mats = representation(POLAR_OPS, frac)
for a, b in itertools.product(range(4), repeat=2):
    product = mats[a] @ mats[b]
    assert any(np.array_equal(product, m) for m in mats)
chi = np.array([np.trace(m) for m in mats])
all_counts = reduce_characters(chi)
chi_vector = np.array([s.sum() for s, _ in POLAR_OPS])
acoustic = reduce_characters(chi_vector)
chi_tensor = np.array([(s.sum()**2 + (s**2).sum()) / 2
                       for s, _ in POLAR_OPS])
tensor_counts = reduce_characters(chi_tensor)
optical = {g: all_counts[g] - acoustic[g] for g in IRREPS}

# Second count: spring-model modes, labelled with the same matrices
(omega2, vectors, dipoles, tensors, dynamical, lengths,
 coordination) = solve_modes(frac)
for m in mats:
    assert np.allclose(m @ dynamical, dynamical @ m, atol=1e-13)
assert np.max(np.abs(omega2[:3])) < 1e-10 * omega2[-1]
assert omega2[3] > 1e-5 * omega2[-1]
projectors = {g: sum(c * m for c, m in zip(row, mats)) / 4
              for g, row in IRREPS.items()}
# Symmetry content of the whole space and of the three zero modes
for g, p in projectors.items():
    assert np.linalg.matrix_rank(p) == all_counts[g]
    weight = np.trace(vectors[:, :3].T @ p @ vectors[:, :3])
    assert abs(weight - acoustic[g]) < 1e-8

labels = []
for k in range(3, 36):
    e = vectors[:, k]
    weights = {g: e @ p @ e for g, p in projectors.items()}
    best = max(weights, key=weights.get)
    assert weights[best] > 1 - 1e-8
    labels.append(best)
labels = np.array(labels)
found = {g: int(np.sum(labels == g)) for g in IRREPS}
assert found == optical

infrared = is_active(dipoles)
raman = is_active(tensors)
assert not infrared[:3].any() and not raman[:3].any()
ir_opt, ra_opt = infrared[3:], raman[3:]
assert ra_opt.sum() == 33 and ir_opt.sum() == 24
assert np.array_equal(ir_opt, labels != "A2")

# Which components are seen for each symmetry
AXES = "xyz"
PAIRS = [(0, 0), (1, 1), (2, 2), (0, 1), (0, 2), (1, 2)]
EXPECTED = {"A1": ("z", "xx yy zz"), "A2": ("none", "xy"),
            "B1": ("x", "xz"), "B2": ("y", "yz")}
patterns = {}
for g in IRREPS:
    d = np.abs(dipoles[3:][labels == g])
    t = np.abs(tensors[3:][labels == g])
    seen_d = [AXES[i] for i in range(3) if d[:, i].max() > ZERO]
    seen_t = [AXES[i] + AXES[j] for i, j in PAIRS
              if t[:, i, j].max() > ZERO]
    patterns[g] = (" ".join(seen_d) or "none", " ".join(seen_t))
assert patterns == EXPECTED

# Centrosymmetric contrast with the same number of atoms
frac_c = build_crystal(CENTRO_OPS, CENTRO_SEEDS)
perms_c, mats_c = representation(CENTRO_OPS, frac_c)
assert all(np.trace(p) == 0 for p in perms_c[1:])
omega2_c, _, dip_c, ten_c, dyn_c, _, _ = solve_modes(frac_c)
for m in mats_c:
    assert np.allclose(m @ dyn_c, dyn_c @ m, atol=1e-13)
assert omega2_c[3] > 1e-5 * omega2_c[-1]
ir_c, ra_c = is_active(dip_c)[3:], is_active(ten_c)[3:]
assert ra_c.sum() == 18 and ir_c.sum() == 15
assert not np.any(ir_c & ra_c)

print("Model cell edges a, b, c (angstrom):", *CELL)
for name, r in zip(["Hf", "O1", "O2"], POLAR_SEEDS):
    print(f"Fractional coordinates {name}:", *[f"{x:.2f}" for x in r])
print("Model masses Hf, O (u):", MASS[0], MASS[4])
print("Model charges Hf, O (e):", CHARGE[0], CHARGE[4])
print(f"Hf-O bonds below {BOND_CUTOFF} angstrom: {len(lengths)} per cell,"
      f" {lengths.min():.2f} to {lengths.max():.2f} angstrom")
print("Hf neighbours of O1, O2:", coordination[4], coordination[8])
print("Atoms per cell:", len(frac), " modes:", 3 * len(frac))
for k, name in enumerate(OP_NAMES):
    print(f"{name}: atoms kept {int(np.trace(perms[k]))},"
          f" tr R {chi_vector[k]}, chi {int(chi[k])},"
          f" chi sym. tensor {int(chi_tensor[k])}")
for g, row in IRREPS.items():
    print(f"Characters {g}:", *row)
print("All modes:", show(all_counts))
print("Acoustic (vector):", show(acoustic))
print("Symmetric tensor:", show(tensor_counts))
print("Optical from characters:", show(optical))
print("Optical from eigenvectors:", show(found))
for g in IRREPS:
    print(f"{g}: dipole {patterns[g][0]}; Raman {patterns[g][1]}")
dip_size = np.max(np.abs(dipoles[3:]), axis=1)
ten_size = np.max(np.abs(tensors[3:]), axis=(1, 2))
print(f"Smallest active mode dipole: {dip_size[ir_opt].min():.1e}"
      " e/sqrt(u)")
print(f"Largest A2 mode dipole: {dip_size[~ir_opt].max():.0e} e/sqrt(u)")
print(f"Smallest Raman tensor maximum: {ten_size.min():.1e}"
      " angstrom^2/sqrt(u)")
print("Polar cell, optical modes:", len(labels))
print("Polar cell, Raman active:", int(ra_opt.sum()))
print("Polar cell, infrared active:", int(ir_opt.sum()))
print("Polar cell, active in both:", int((ir_opt & ra_opt).sum()))
print("Polar cell, Raman only:", int((ra_opt & ~ir_opt).sum()))
print("P2_1/c cell, Raman active:", int(ra_c.sum()))
print("P2_1/c cell, infrared active:", int(ir_c.sum()))
print("P2_1/c cell, active in both:", int((ir_c & ra_c).sum()))
print("checks complete")
```

Running it gives:

```
Model cell edges a, b, c (angstrom): 5.2 5.0 5.1
Fractional coordinates Hf: 0.03 0.27 0.25
Fractional coordinates O1: 0.36 0.07 0.11
Fractional coordinates O2: 0.23 0.48 0.00
Model masses Hf, O (u): 178.5 16.0
Model charges Hf, O (e): 4.0 -2.0
Hf-O bonds below 3.0 angstrom: 28 per cell, 1.95 to 2.37 angstrom
Hf neighbours of O1, O2: 3 4
Atoms per cell: 12  modes: 36
E: atoms kept 12, tr R 3, chi 36, chi sym. tensor 6
C2 screw: atoms kept 0, tr R -1, chi 0, chi sym. tensor 2
a glide (xz): atoms kept 0, tr R 1, chi 0, chi sym. tensor 2
c glide (yz): atoms kept 0, tr R 1, chi 0, chi sym. tensor 2
Characters A1: 1 1 1 1
Characters A2: 1 1 -1 -1
Characters B1: 1 -1 1 -1
Characters B2: 1 -1 -1 1
All modes: 9A1 + 9A2 + 9B1 + 9B2
Acoustic (vector): 1A1 + 1B1 + 1B2
Symmetric tensor: 3A1 + 1A2 + 1B1 + 1B2
Optical from characters: 8A1 + 9A2 + 8B1 + 8B2
Optical from eigenvectors: 8A1 + 9A2 + 8B1 + 8B2
A1: dipole z; Raman xx yy zz
A2: dipole none; Raman xy
B1: dipole x; Raman xz
B2: dipole y; Raman yz
Smallest active mode dipole: 3.6e-03 e/sqrt(u)
Largest A2 mode dipole: 2e-13 e/sqrt(u)
Smallest Raman tensor maximum: 3.0e-03 angstrom^2/sqrt(u)
Polar cell, optical modes: 33
Polar cell, Raman active: 33
Polar cell, infrared active: 24
Polar cell, active in both: 24
Polar cell, Raman only: 9
P2_1/c cell, Raman active: 18
P2_1/c cell, infrared active: 15
P2_1/c cell, active in both: 0
checks complete
```
